Nuclear magnetic shielding by a Dirac 1s electron

Problem

One electron occupies the 1s state of a fixed point nucleus of charge Z, which carries a magnetic moment μ. A weak uniform field B is applied. The electron changes the coupling −μ·B of the bare nucleus to −(1 − σ)μ·B. Find the shielding σ from the Dirac equation, by summing over the intermediate states with κ = −1 and κ = 2. Decide whether

σ = (Zα²/3)[1 + (97/36)(Zα)²]

is its correct expansion, and how far it can be used. Evaluate σ for the hydrogen-like ion Rb³⁶⁺, Z = 37.

Hartree atomic units are used, with electron charge −1 and c = 1/α. Let x = (Zα)² and γ = √(1 − x). Recoil, nuclear structure and radiative corrections are left out. The Dirac matrices are a = (a_x, a_y, a_z) and β, and the Hamiltonian is

H = c a·(p + A) + βc² − Z/r.

The vector potentials of the field and of the nuclear moment are

A_B = ½ B×r,  A_μ = α² μ×r/r³.

First estimate by scaling

In the nonrelativistic kinetic energy ½(p + A)², the part of ½A² bilinear in B and μ is A_B·A_μ. In a spherical state the average of (B×r)·(μ×r) = r² B·μ − (B·r)(μ·r) over angles is (2/3)r² B·μ, so

⟨A_B·A_μ⟩ = (α²/3)⟨1/r⟩ μ·B.

The terms linear in A add nothing bilinear at this order: the 1s state is an eigenstate of L_z + 2S_z, so a uniform field along z does not mix it with other states. The electron sits at a distance of order 1/Z, and ⟨1/r⟩ = Z exactly for the nonrelativistic 1s state. Hence

σ₀ = Zα²/3.

The electron's speed is of order Zαc, so relative corrections should be of order x. One source of them is the contraction of the orbital. The Dirac energy is E₀ = c²√(1 − Z²α²), and the Hellmann–Feynman theorem gives ⟨1/r⟩ = −dE₀/dZ = Z/γ. Contraction alone therefore suggests

σ ≈ Zα²/(3γ) ≈ (Zα²/3)(1 + x/2).

For Z = 37, σ₀ is 657 ppm and the contracted value is 657/0.963 = 682 ppm. The coefficient 1/2 is a guess, because spin and the relativistic change of the magnetic operators have been ignored.

Exact solution: the second-order sum

Since a·(B×r) = B·(r×a), the two perturbations are

h_B = (c/2) B·(r×a),  h_μ = α μ·(r×a)/r³.

Each alone gives a first-order energy, the Zeeman and the hyperfine term. These act within the 1s doublet and are not part of σ. The bilinear second-order term is an operator on that doublet, with two vector indices. An angular momentum j = 1/2 admits no rank-2 part. A rank-1 part would be a real multiple of the electron's angular momentum, which is odd under time reversal, whereas the product of two odd perturbations is even. A multiple of μ·B remains, so both vectors may be put along z and the state m = 1/2 used.

With K = (r×a)_z, the cross term of second-order perturbation theory has the prefactor 2·(c/2)·α = 1:

σ = Σ′ ⟨0|K|n⟩⟨n|K r⁻³|0⟩/(E₀ − E_n).

The prime omits the 1s state. Negative-energy states are included. If they are regarded as filled, the electron blocks virtual transitions from n to 1s. Removing a term with denominator E_n − E₀ equals adding one with E₀ − E_n, so the same sum results. The response of the vacuum without the electron is a separate, radiative matter.

Exact solution: angular part

Write ψ = (Gχ_κ, iFχ_−κ)/r, with σ_r = σ·r̂ and σ_rχ_κ = −χ_−κ (σ with a direction index is a Pauli matrix). K joins upper and lower components through rS, where S = (r̂×σ)_z. From σ_zσ_r = cos θ + iS and σ_rσ_z = 2cos θ − σ_zσ_r follow

Sσ_r = −i(σ_z − cos θ σ_r),
σ_rS = +i(σ_z − cos θ σ_r).

Let A = ⟨χ_κ′|σ_z − cos θ σ_r|χ_κ⟩. Then ⟨χ_κ′|S|χ_−κ⟩ = iA and ⟨χ_−κ′|S|χ_κ⟩ = −iA. Together with the factors i and −i of the lower components, for any radial function f(r),

⟨n|fK|0⟩ = −A ∫ r f (G_nF₀ + F_nG₀) dr.

For the 1s state χ is a constant times spin up, and

cos θ σ_r↑ = cos²θ ↑ + cos θ sin θ e^{iφ} ↓.

Its squared norm is ⟨cos²θ⟩ = 1/3, and its s-wave part is (1/3)↑. Therefore σ_z − cos θ σ_r turns χ into (2/3)χ plus a d-wave of squared norm 1/3 − 1/9 = 2/9. A vector operator acting on j = 1/2 cannot reach j = 5/2, so this d-wave is d₃/₂, which is κ = 2. Thus A² = 4/9 for κ = −1, A² = 2/9 for κ = 2, and

σ = (4/9)R₋₁ + (2/9)R₂,
R_κ = Σ′ ⟨0|rτ|n⟩⟨n|r⁻²τ|0⟩/(E₀ − E_n).

Here τ exchanges the two radial components, τ(G, F) = (F, G), and the states are now radial.

Exact solution: ground state and moments

The radial Hamiltonian acts as

h_κ(G, F) = ((c² − Z/r)G + c(−F′ + κF/r), c(G′ + κG/r) − (c² + Z/r)F).

For κ = −1 insert φ(1, q), with φ = 𝒩 r^γ e^{−Zr} and φ′ = (γ/r − Z)φ. The 1/r terms of the two rows give

cq(1 + γ) = −Z,  Zq = −c(1 − γ).

They agree because γ² = 1 − x. The constant terms give E₀ = c² + cqZ = γc². Hence q = −Zα/(1 + γ), q² = (1 − γ)/(1 + γ) and 1 + q² = 2/(1 + γ).

Let m_p = ∫φ²r^p dr. Normalization and the gamma-function integral give

m₀ = (1 + γ)/2,
m₁ = m₀(2γ + 1)/(2Z),
m₋₁ = m₀Z/γ,
m₋₂ = m₀·2Z²/[γ(2γ − 1)].

The last integral exists for γ > 1/2.

Exact solution: replacing the sums

If (E₀ − h_κ)Y = s, then ⟨n|s⟩ = (E₀ − E_n)⟨n|Y⟩, provided that the boundary term c(G_nF_Y − F_nG_Y) vanishes at r = 0 and at infinity. The sum over n then becomes one integral with Y. For constants g and f,

(E₀ − h_κ)[φr^k(g, f)] = φr^{k−1}M_k(g, f) + φr^kW(g, f),
M_k(g, f) = (Zg + c(γ + k − κ)f, −c(γ + k + κ)g + Zf),
W(g, f) = (−c²(1 − γ)g − cZf, cZg + c²(1 + γ)f).

The relations for q give W(1, q) = 0 and W(0, 1) = c²(1 + γ)(q, 1).

Exact solution: the κ = 2 channel

Take the nuclear moment as source, s = r⁻²τφ(1, q) = φr⁻²(q, 1), and try Y = φ[u/r + v]. Equating powers of r requires

M₋₁u = (q, 1),  Wu + M₀v = 0,  Wv = 0.

The first is solved by u = (g, 0) with g = −1/[c(1 + γ)], since Zg = q and −c(γ + 1)g = 1. The third gives v = b(1, q). For the second, −c²(1 − γ) = cZq yields Wu = gcZ(q, 1), and

M₀(1, q) = (Z + c(γ − 2)q, −c(γ + 2) + Zq) = −3c(q, 1).

So b = gZ/3, and

Y = −φ[(1, 0)/r + (Z/3)(1, q)]/[c(1 + γ)].

Near the origin Y grows as r^{γ−1} and the κ = 2 states as r^{√(4−x)}, so the boundary term vanishes. Projection on rφ(q, 1) gives

R₂ = gq[m₀ + (2Z/3)m₁]
 = gq m₀[1 + (2γ + 1)/3]
 = gq m₀·2(γ + 2)/3.

With gq = Zα²/(1 + γ)²,

R₂ = Zα²(γ + 2)/[3(1 + γ)].

Exact solution: the κ = −1 channel

All matrix elements are real, so either perturbation may serve as source. Here the uniform field is the simpler one. Its 1s component must be removed:

s = φr(q, 1) − wφ(1, q),
w = ⟨0|rτ|0⟩ = 2qm₁ = −α(2γ + 1)/2.

Try X = φ[ru + v]. The powers of r require

Wu = (q, 1),  M₁u + Wv = −w(1, q),  M₀v = 0.

The first gives u = (0, 1)α²/(1 + γ) + t(1, q). The third is met by v = t₀(1, q), because φ(1, q) is itself the κ = −1 eigenstate; also Wv = 0. With

M₁(0, 1) = (c(γ + 2), Z),
M₁(1, q) = (Z + c(γ + 2)q, −cγ + Zq) = c(q, −1),

the middle condition becomes two equations for the single unknown t:

α(γ + 2)/(1 + γ) + cqt = −w,
Zα²/(1 + γ) − ct = −wq.

Since Zα²/(1 + γ) = −αq, the second gives ct = q(w − α) = −αq(2γ + 3)/2. With −αq = (1 − γ)/Z,

t = α(1 − γ)(2γ + 3)/(2Z).

The left side of the first equation is then

α[2γ + 4 − (1 − γ)(2γ + 3)]/[2(1 + γ)]
 = α(2γ² + 3γ + 1)/[2(1 + γ)]
 = α(2γ + 1)/2 = −w,

so both hold. The constant t₀ follows from orthogonality to the 1s state:

qα²m₁/(1 + γ) + (1 + q²)(tm₁ + t₀m₀) = 0,
t₀ = −(m₁/m₀)(t + qα²/2).

The last bracket is −α²q(γ + 1) = Zα³, so t₀ = −(2γ + 1)α³/2. Both X and the κ = −1 states start as r^γ, and the boundary term vanishes. Projection on r⁻²φ(q, 1) gives

R₋₁ = m₋₁[α²/(1 + γ) + 2qt] + 2qt₀m₋₂.

Here 2qt = −α²q²(2γ + 3) = −α²(1 − γ)(2γ + 3)/(1 + γ), so the bracket is α²(2γ² + γ − 2)/(1 + γ). Also 2qt₀ = Zα⁴(2γ + 1)/(1 + γ). Inserting the moments and Z²α² = 1 − γ²,

R₋₁ = Zα²{(2γ² + γ − 2)/(2γ) + (1 − γ²)(2γ + 1)/[γ(2γ − 1)]}.

Over the common denominator 2γ(2γ − 1) the numerator is

(4γ³ − 5γ + 2) + (4γ + 2 − 4γ³ − 2γ²) = 4 − γ − 2γ²,

and therefore

R₋₁ = Zα²(4 − γ − 2γ²)/[2γ(2γ − 1)].

Exact solution: result and expansion

Adding the channels with their angular weights gives

σ = Zα²{2(4 − γ − 2γ²)/[9γ(2γ − 1)] + 2(γ + 2)/[27(1 + γ)]}.

To expand it, split the fractions:

κ = −1: (2/9)[−1 − 4/γ + 6/(2γ − 1)],
κ = 2: (2/27)[1 + 1/(1 + γ)].

Let δ = 1 − γ = x/2 + x²/8 + …. Through δ² the channels are

κ = −1: (2/9)(1 + 8δ + 20δ²),
κ = 2: 1/9 + δ/54 + δ²/108.

Their sum is 1/3 + (97/54)δ + (481/108)δ². The coefficient of x is 97/108, and that of x² is 97/432 + 481/432 = 289/216. Thus

σ = (Zα²/3)[1 + (97/36)x + (289/72)x² + …].

The proposed formula is correct through relative order x. It is a truncation, not the full Dirac result.

The opposite limit, γ → 1/2, shows where the model itself breaks down. The κ = −1 term then behaves as

σ ≈ (4/3)Zα²/(2γ − 1)

and diverges at Zα = √3/2, near Z = 119, although the 1s energy is still finite there. The divergence comes from m₋₂, the weight of the nuclear dipole field close to a point nucleus. A finite nucleus removes this singularity.

Comparison of estimate and solution

For Rb³⁶⁺, Zα = 0.27000, x = 0.072901 and γ = 0.96286. The common factor Zα² is 3 × 656.77 = 1970.3 ppm. The channels are

κ = −1: 1970.3 × 2 × 1.18294/8.0220 = 581.1 ppm,
κ = 2: 1970.3 × 2 × 2.96286/52.997 = 220.3 ppm.

Their sum is σ = 801.4 ppm, or 8.014 × 10⁻⁴. The part of the nuclear coupling proportional to B is thus reduced by about 0.08 %, within this point-nucleus model. The first-order hyperfine field of the unpaired electron at the nucleus, about 9 × 10⁵ T for this ion, is a separate and far larger term.

The scaling value of 657 ppm has the right size but is 18 % below the Dirac result. Including the x term gives 785.8 ppm, 1.9 % low; including x² gives 799.8 ppm, 0.2 % low. The contraction estimate, 682 ppm, recovers little of the difference: its coefficient is 1/2, where the true one is 97/36 ≈ 2.69.

The channels show where the increase lies. Their leading values are 2/3 and 1/3 of 656.8 ppm, or 437.8 and 218.9 ppm. Relativity raises the first by 143 ppm and the second by 1.4 ppm. This matches the series, in which the κ = −1 channel supplies 96/108 of the coefficient 97/108.

A second division, by the sign of the intermediate energy, shows how far the contraction estimate is from the structure of the Dirac sum. At small Zα the operator K turns the large upper component into a lower one, which belongs mainly to negative-energy states with E₀ − E_n ≈ 2c². Since K² = x_e² + y_e², where x_e and y_e are the electron's coordinates, closure gives

σ ≈ (α²/2)⟨(x_e² + y_e²)/r³⟩ = (α²/2)(2/3)Z = Zα²/3.

At leading order in Zα the diamagnetic term of the estimate is therefore the negative-energy part of the Dirac sum. Diagonalizing the radial Hamiltonians in a basis of about 40 Laguerre functions per component separates the two parts at higher Z. Negative energies supply 98.8 % of σ at Z = 6, but 67.6 % at Z = 37. For Rb³⁶⁺ that is 542 ppm, less than the nonrelativistic 657 ppm. The negative-energy part has fallen, where contraction alone would have raised it. Beyond leading order the name diamagnetic is a matter of convention: (α²/3)⟨1/r⟩ rises to 682 ppm, while (α²/3)⟨β/r⟩ = (α²/3)(1 − q²)m₋₁ stays at Zα²/3. The positive-energy states, which are absent from the estimate, add 259 ppm and more than make up the loss.

The range of the two-term formula can be read from the ratio σ/σ₀:

Z | σ (ppm) | σ/σ₀ | 1 + (97/36)x
1 | 17.75 | 1.0001 | 1.0001
10 | 180.1 | 1.0145 | 1.0143
20 | 376.1 | 1.0593 | 1.0574
37 | 801.4 | 1.2202 | 1.1964
60 | 1830 | 1.718 | 1.517
80 | 3985 | 2.806 | 1.918

Relative to the closed formula, the truncation is low by 0.2 % at Z = 20 and by 32 % at Z = 80. For heavy ions the closed formula should replace the series. Its point-nucleus assumption is a further limit. A uniformly charged sphere of rms radius 4.2 fm lowers σ for Rb³⁶⁺ by about 2 ppm (0.24 %, or 0.3 % if the moment is spread over the same sphere), as much as the error of the series through x². At Z = 80, with rms radius 5.46 fm, the reduction is 8 to 9 %.

Numerical values quoted here were computed with a short program.
